# Removing the Nuclear Coulomb Singularity with a Cusp-Satisfying Correlation Factor

## 1. The decision

An all-electron calculation on a real-space grid must decide what to do at a point nucleus, where the potential \(-Z/r\) diverges and the orbital has a cusp. One can sample the bare potential and refine the grid, or alter the potential and accept a changed spectrum. A third course writes the orbital as \(\psi=R\varphi\), with a fixed known factor \(R\), and solves for \(\varphi\). The choice turns on which \(R\) removes the singularity, whether the energies change, and how smooth \(\varphi\) is. The singularity goes if and only if \(R\) obeys the cusp condition, the spectrum is unchanged, and \(\varphi\) is smoother than \(\psi\) for s states but in general not smooth.

The algebra is in atomic units and the numbers are in eV and Å. Nuclei are clamped point charges and the electron is non-relativistic.

## 2. The transformed operator

Take one nucleus, \(H=-\tfrac12\nabla^2-Z/r\), and \(R=S(r)\). Assume that \(S\) is a smooth function of \(r\ge 0\), has bounded \(S'\) and \(S''\), and lies between two positive constants. Define \(u=S'/S\) and \(\mathbf n=\mathbf r/r\). Dividing \(HR\varphi=ER\varphi\) by \(R\) gives \(\tilde H\varphi=E\varphi\) with \(\tilde H=R^{-1}HR\). The product rule \(\nabla^2(R\varphi)=R\nabla^2\varphi+2\nabla R\cdot\nabla\varphi+\varphi\nabla^2R\) yields

\[
\tilde H=-\tfrac12\nabla^2-\frac{\nabla R}{R}\cdot\nabla-\frac{\nabla^2R}{2R}-\frac{Z}{r}. \tag{1}
\]

For a radial factor \(\nabla S/S=u\,\mathbf n\) and \(\nabla^2S=S''+2S'/r\). No delta function hides at the origin, because the flux of \(\nabla S\) through a small sphere, \(4\pi\epsilon^2S'(\epsilon)\), vanishes as \(\epsilon\to0\). Differentiating \(u=S'/S\) gives \(u'=S''/S-u^2\), so \(S''/S=u'+u^2\), and

\[
\tilde H=-\tfrac12\nabla^2-u\,\mathbf n\cdot\nabla+U_2,\qquad U_2=-\tfrac12\,(u'+u^2)-\frac{u+Z}{r}. \tag{2}
\]

The term \(-u/r\) comes from the kinetic energy acting on the kink of \(S\), and it stands over the same denominator as the Coulomb term.

## 3. The cusp condition

Expand \(u=u_0+u_1r+u_2r^2+\dots\). The first part of \(U_2\) is finite at \(r=0\), so \(rU_2\to-(u_0+Z)\). Hence \(U_2\) is bounded at the nucleus if and only if

\[
u_0=S'(0)/S(0)=-Z. \tag{3}
\]

Section 6 shows that this is the logarithmic slope of an s orbital \(\psi\) at the nucleus, Kato's cusp condition. A factor with \(u_0=-\zeta\neq -Z\) leaves \(-(Z-\zeta)/r\), the field of a residual charge.

With (3), \(u'=u_1+2u_2r\), \(u^2=Z^2-2Zu_1r\) and \((u+Z)/r=u_1+u_2r\) to first order in \(r\). Collecting powers in (2),

\[
U_2(0)=-\tfrac12(u_1+Z^2)-u_1=-\tfrac12Z^2-\tfrac32u_1,
\]
\[
U_2'(0)=-u_2+Zu_1-u_2=Zu_1-2u_2. \tag{4}
\]

The coefficients of \(\tilde H\) are now bounded but not smooth. \(U_2\) has a kink linear in \(r\) unless \(Zu_1=2u_2\), and the drift vector \(-u\,\mathbf n\to Z\mathbf n\) has length \(Z\) and a direction that depends on the side from which the nucleus is approached.

## 4. Spectrum and symmetry

The operator \(H\) is self-adjoint on the space \(H^2\) of square-integrable functions with square-integrable first and second derivatives. Multiplication by \(R\) must map this space onto itself. The second derivatives of \(Rf\) contain \(R\,\partial\partial f\), \(\partial R\,\partial f\) and \(f\,\partial\partial R\). The first two are square integrable because \(R\) and \(\nabla R\) are bounded. In the third, \(|\partial\partial R|\le C(1+1/r)\), so \(f/r\) must be square integrable. For real \(f\), using \(\nabla\cdot(\mathbf r/r^2)=1/r^2\) to integrate the cross term by parts,

\[
0\le\int\Big|\nabla f+\frac{\mathbf r f}{2r^2}\Big|^2=\int|\nabla f|^2+\int\frac{\mathbf r\cdot\nabla f^2}{2r^2}+\frac14\int\frac{f^2}{r^2}=\int|\nabla f|^2-\frac14\int\frac{f^2}{r^2}.
\]

This is Hardy's inequality, and it supplies the bound. Since \(S\) is bounded below, \(1/R\) has the same properties as \(R\), so the map is onto. Then \((\tilde H-z)^{-1}=R^{-1}(H-z)^{-1}R\) is bounded for the same \(z\) as \((H-z)^{-1}\), and the spectra coincide. Condition (3) was not used: the energies are preserved by a detuned factor too, and correct eigenvalues are no evidence that the cusp has been met.

Because \(R^{-2}\nabla\cdot(R^2\nabla\varphi)=\nabla^2\varphi+2(\nabla R/R)\cdot\nabla\varphi\), equation (2) reads \(\tilde H=-\tfrac12R^{-2}\nabla\cdot R^2\nabla+U_2\). One integration by parts gives

\[
\int R^2 f\,\tilde Hg=\int R^2\big(\tfrac12\nabla f\cdot\nabla g+U_2fg\big),
\]

which is symmetric in \(f\) and \(g\). Norms, overlaps and Rayleigh quotients therefore carry the weight \(R^2\), and the left eigenfunction belonging to \(\varphi\) is \(w=R^2\varphi\). Without the weight, the Laplacian and \(U_2\) remain symmetric and the drift leaves, for radial functions,

\[
\int f\tilde Hg-\int g\tilde Hf=-\int u\,(fg'-gf'). \tag{5}
\]

The lower bound on \(S\) matters. For \(S=e^{-Zr}\), \(u=-Z\) and \(\tilde H=-\tfrac12\nabla^2+Z\partial_r-\tfrac12Z^2\). The 1s state becomes \(\varphi=1\) with \(E=-Z^2/2\), which is normalisable with the weight \(R^2\) and not without it.

## 5. Several nuclei and mean-field terms

Let \(R=\prod_AS_A(r_A)\). Then \(\nabla R/R=\sum_Au_A\mathbf n_A\), and a second differentiation gives \(\nabla^2R/R=\sum_A\nabla^2S_A/S_A+2\sum_{A<B}u_Au_B\,\mathbf n_A\cdot\mathbf n_B\). Equation (1), with all Coulomb terms, becomes

\[
\tilde H=-\tfrac12\nabla^2-\sum_Au_A\mathbf n_A\cdot\nabla+W,\qquad W=\sum_AU_{2,A}-\sum_{A<B}u_Au_B\,\mathbf n_A\cdot\mathbf n_B. \tag{6}
\]

The cross terms are bounded, so (3) at each nucleus is again necessary and sufficient. They are discontinuous. Put \(B\) at distance \(d\) along \(+z\) from \(A\), so that \(\mathbf n_B=-\hat{\mathbf z}\) at \(A\), and let \(u_B(d)<0\). On the inner side \(\mathbf n_A=+\hat{\mathbf z}\) and the cross term is \(-(-Z_A)u_B(-1)=+Z_A|u_B(d)|\); on the outer side the sign reverses. Thus \(W\) jumps by \(2Z_A|u_B(d)|\).

A local mean-field potential \(V\) commutes with \(R\) and is added to \(W\) unchanged, with the density built as \(\rho=R^2\sum_j\varphi_j^2\). Boundedness then requires \(V\) bounded. For bounded \(V\) the density keeps its cusp: when it is non-zero at the nucleus, \(\rho\simeq\rho(0)(1-2Zr)\) plus a smooth term linear in \(x,y,z\), and \(\nabla^2\rho\simeq-4Z\rho(0)/r\). A gradient-corrected functional \(f(\rho,\sigma)\), \(\sigma=|\nabla\rho|^2\), has the potential term \(-\nabla\cdot(2f_\sigma\nabla\rho)\), which contains \(-2f_\sigma\nabla^2\rho\). Where \(f_\sigma\neq0\) at the nucleus this is a further \(1/r\) term that a factor obeying (3) does not cancel. For a spherical density with the slope above it is \(8f_\sigma Z\rho(0)/r\), about \(-0.02/r\) in atomic units for PBE with a hydrogenic \(1s^2\) density at \(Z=2\). It acts as a small added nuclear charge, so the self-consistent cusp of such a functional departs slightly from \(Z\).

## 6. What remains in the orbital

For one centre write \(\varphi=r^lY_{lm}(1+c_1r+c_2r^2+c_3r^3+\dots)\) and use \(\nabla^2(r^pY_{lm})=[p(p+1)-l(l+1)]r^{p-2}Y_{lm}\). For \(p=l\) the bracket is zero and for \(p=l+1\) it is \(2(l+1)\). At order \(r^{l-1}\), for general \(u_0\), the kinetic, drift and local terms give

\[
-(l+1)c_1-u_0l-(u_0+Z)=0\quad\Rightarrow\quad c_1=-u_0-\frac{Z}{l+1}. \tag{7}
\]

With no factor, \(u_0=0\) and \(c_1=-Z/(l+1)\), the cusp condition for \(\psi\). With (3), \(c_1=Zl/(l+1)\). Since \(r^lY_{lm}\) and \(r^2\) are polynomials in \(x,y,z\), the non-smooth terms are the odd powers of \(r\) in the bracket. For s states \(c_1=0\). For p states \(c_1\) goes from \(-Z/2\) to \(+Z/2\): the term \(zr\) changes sign and keeps its size. For \(l\ge2\) it grows. The factor helps the s component, and an orbital with a p component at the nucleus retains its \(zr\) term.

For s states with (3), the pieces to first order in \(r\) are \(-\tfrac12\nabla^2\varphi=-3c_2-6c_3r\), \(-u\varphi'=2Zc_2r\), \(U_2\varphi=U_2(0)+U_2'(0)r\) and \(E\varphi=E\). Matching orders,

\[
c_2=\tfrac13\,[U_2(0)-E],\qquad c_3=\tfrac16\,[2Zc_2+U_2'(0)].
\]

From (4), \(2Zc_2=-Zu_1-\tfrac13Z^3-\tfrac23ZE\); the terms in \(u_1\) cancel on adding \(U_2'(0)\), and

\[
c_3=-\frac{u_2}{3}-\frac{Z\,(Z^2+2E)}{18}. \tag{8}
\]

The leading non-smooth term has moved from \(r\) to \(r^3\). Because (8) depends on \(E\), one fixed factor can cancel \(c_3\) for a single s level of the atom and not for two.

## 7. Fourier tail

For a radial \(f\), \(\hat f(k)=(4\pi/k)\,I[g]\) with \(g=rf\) and \(I[g]=\int_0^\infty g\sin kr\,dr\). Two integrations by parts give \(I[g]=g(0)/k-I[g'']/k^2\), since the second boundary term carries \(\sin 0\). Iterating, \(I[g]\sim g(0)/k-g''(0)/k^3+g''''(0)/k^5\). With \(g=f(0)(r+c_1r^2+c_2r^3+c_3r^4)\), one has \(g''(0)=2c_1f(0)\) and \(g''''(0)=24c_3f(0)\), so

\[
\hat f(k)/f(0)\sim-\frac{8\pi c_1}{k^4}+\frac{96\pi c_3}{k^6}+O(k^{-8}). \tag{9}
\]

An s orbital goes from \(k^{-4}\) to \(k^{-6}\). The same expansion assigns the tail \(4\pi/k^2\) to a term \(1/r\), where \(g(0)=1\), and \(-8\pi/k^4\) to a term \(r\). Multiplication by \(z\) is a derivative in \(k_z\), so \(zr\) has a \(k^{-5}\) tail in both \(\psi\) and \(\varphi\).

## 8. The Slater factor and hydrogen

Try \(S=1+be^{-aZr}\). Then \(u_0=-aZb/(1+b)\), and (3) fixes \(b=1/(a-1)\), positive for \(a>1\). This gives \(1\le S\le a/(a-1)\) and

\[
u=-\frac{aZ}{1+(a-1)e^{aZr}},\qquad \frac{S''}{S}=-aZu,\qquad U_2=\tfrac12aZu-\frac{u+Z}{r}.
\]

From \(u'=-aZu-u^2\), \(u_1=(a-1)Z^2\). From \(u''=-(aZ+2u)u'\), \(u_2=-\tfrac12(a-1)(a-2)Z^3\). Then (4) gives \(U_2(0)=Z^2(1-\tfrac32a)\). As \(a\to1\) the case \(S\propto e^{-Zr}\) is recovered at fixed \(r\); as \(a\to\infty\) the factor shrinks to a range \(1/(aZ)\), the well deepens linearly in \(a\), and \(U_2\to-Z/r\) at fixed \(r\). For \(a=2\), \(S=2e^{-Zr}\cosh Zr\), so \(\varphi_{1s}\propto\operatorname{sech}Zr\) is even in \(r\) and smooth.

Take hydrogen, \(Z=1\), with \(a=3\); one hartree is 27.211386 eV and one bohr is 0.529177 Å. Then \(U_2(0)=1-4.5=-3.5\) hartree \(=-95.24\) eV, \(u_1=7.14213\) Å\(^{-2}\), \(u_2=-6.74833\) Å\(^{-3}\), and \(U_2'(0)=205.7\) eV/Å.

| \(r\) (Å) | \(-Z/r\) (eV) | \(U_2\) (eV) |
|---|---|---|
| 0.01 | −1439.96 | −93.19 |
| 0.10 | −144.00 | −75.60 |
| 0.50 | −28.80 | −29.83 |
| 1.00 | −14.40 | −14.54 |

The first row agrees with the linear term: \(-95.24+0.01\times205.7=-93.18\) eV. In the last two rows \(U_2\) lies below the bare potential. This follows from \(U_2+Z/r=u\,(aZ/2-1/r)\), which is negative for \(r>2/(aZ)\) because \(u<0\). When \(Z\) is replaced by \(\zeta=0.5\) inside \(S\), \(rU_2\to-7.1998\) eV Å, half of the bare strength 14.3996 eV Å.

Chebyshev collocation of the non-Hermitian radial operator, with no condition imposed at the origin, gives \(-13.605693\), \(-3.401423\) and \(-1.511744\) eV for 1s, 2s and 3s, and the last two values again for 2p and 3p, equal to \(-Z^2/2n^2\) in all printed digits. The slopes are \(c_1=0\) for s and \(+0.94486\) Å\(^{-1}\) for p, which is \(Z/2\). The detuned factor gives the same s energies and \(c_1=\zeta-Z=-0.94486\) Å\(^{-1}\), as (7) requires.

The unit of \(\hbar^2/m\) is \(27.211386\times0.529177^2=7.6200\) eV Å\(^2\). For 1s, \(c_2=(-95.2399+13.6057)/(3\times7.6200)=-3.571\) Å\(^{-2}\), and since \(Z^2+2E=0\), \(c_3=6.74833/3=2.24944\) Å\(^{-3}\). For 2s, \(Z^2+2E=\tfrac34Z^2\) adds \(-Z^3/24=-0.28118\) Å\(^{-3}\), so \(c_3=1.96826\) Å\(^{-3}\). At \(a=2\) the 1s value is zero and the 2s value is \(-0.28118\) Å\(^{-3}\).

For \(a>2\), \(1/S\) is a convergent geometric series in \(e^{-aZr}/(a-1)\), so \(\hat\varphi_{1s}\) is a sum of transforms of exponentials. At \(k=50\) Å\(^{-1}\) it gives \(\hat\varphi/\varphi(0)=4.70\times10^{-8}\) Å\(^3\) against \(\hat\psi/\psi(0)=7.58\times10^{-6}\) Å\(^3\), a ratio of 161. The leading terms of (9) are \(96\pi\times2.24944/50^6=4.34\times10^{-8}\) and \(8\pi\times1.88973/50^4=7.60\times10^{-6}\) Å\(^3\); the first is 8% below the full value, so this \(k\) is not yet asymptotic for \(\varphi\). At larger \(k\) the measured exponents are 6.0014 and 3.9999.

For \(f=e^{-r^2}\), \(g=e^{-r^2/2}\) (\(r\) in bohr), both weighted matrix elements divided by the overlap are \(-10.580703\) eV. Unweighted they are \(-9.7637\) and \(-12.1994\) eV; the difference is positive, as (5) demands, since \(fg'-gf'=rfg>0\) and \(u<0\). For a model pair of unit charges 1 Å apart, \(u_B(d)=-0.009764\) Å\(^{-1}\), and the jump is \(2\times7.6200\times1.88973\times0.009764=0.2812\) eV about the mean \(-95.2399-14.5361=-109.7760\) eV, giving \(-109.6354\) eV inside and \(-109.9166\) eV outside.

## 9. The error on a uniform grid

Consider Fourier collocation with spacing \(h\), the nucleus at the centre of a cube of nodes, \(\mathbf x_{\mathbf j}=h(\mathbf j+\tfrac12(1,1,1))\), and \(\langle f,g\rangle_h=h^3\sum fg\). Local terms are sampled at the nodes; \(T=-\tfrac12\nabla^2\) and \(\nabla\) become \(T_h\) and \(D_h\), with \(T_h\) symmetric and both accurate on smooth functions up to errors neglected here. If \(w_h\) is the left eigenvector of the grid operator, then \(\delta E=E_h-E=\langle w_h,(\tilde H_h-E)\varphi\rangle_h/\langle w_h,\varphi\rangle_h\) for the true \(\varphi\) sampled at the nodes. There \((\tilde H-E)\varphi=0\), so the residual is \((T_h-T)\varphi-u\,\mathbf n\cdot(D_h-\nabla)\varphi\). What follows is a leading-order estimate for an s state: \(w_h\) is replaced by \(w=R^2\varphi\), and the denominator by \(\int w\varphi=\int\psi^2=1\). The bare case is \(R=1\).

Let \(Q[f]=h^3\sum f-\int f\). Poisson summation on the shifted lattice gives

\[
Q[f]=\sum_{\mathbf m\ne0}(-1)^{m_1+m_2+m_3}\hat f(2\pi\mathbf m/h),
\]

the sign being the phase \(e^{i\pi(m_1+m_2+m_3)}\) of the half-step shift. A non-smooth term \(r^p\) has a tail \(k^{-p-3}\) and so contributes at order \(h^{p+3}\). With \(L_s=\sum'(-1)^{m_1+m_2+m_3}|\mathbf m|^{-2s}\) and the tails of section 7,

\[
Q[1/r]=\frac{L_1h^2}{\pi},\qquad Q[r]=-\frac{8\pi L_2h^4}{(2\pi)^4}=-\frac{L_2h^4}{2\pi^3}.
\]

The sum \(L_1\) converges conditionally and is taken with Gaussian damping, which corresponds to smoothing \(f\) on a scale small against \(h\); this leaves the node values unchanged in the limit because the singularity lies off the nodes.

Split \(w\) into a smooth part \(w_s\), with \(w_s(0)=w(0)\), and a remainder starting at order \(r\). By symmetry \(\langle w_s,T_h\varphi\rangle_h=\langle Tw_s,\varphi\rangle_h=\int\varphi\,Tw_s+Q[\varphi\,Tw_s]\), while \(\langle w_s,T\varphi\rangle_h=\int w_sT\varphi+Q[w_sT\varphi]\). The integrals are equal. The second \(Q\) dominates, since \(T\varphi\) is two powers of \(r\) more singular than \(\varphi\). Hence \(\delta E\simeq-w(0)\,Q[T\varphi]\), with \(w(0)\varphi(0)=\psi(0)^2\). In the bare case \(T(-Zr)=Z/r\); in the regularised case \(T(c_3r^3)=-6c_3r\). Therefore

\[
\delta E_{\rm bare}\simeq-\frac{Z\psi(0)^2L_1}{\pi}h^2,\qquad \delta E_{\rm reg}\simeq-\frac{3c_3\psi(0)^2L_2}{\pi^3}h^4. \tag{10}
\]

The remainder of \(w\) acts on the non-smooth part of \(\varphi\) alone, and power counting of the two tails beyond \(k=\pi/h\) puts it one order higher: \(\int k^2\,k^2k^{-4}k^{-4}dk\sim h^3\) bare and \(\int k^2\,k^2k^{-4}k^{-6}dk\sim h^5\) regularised. The drift, with \(\mathbf n=\nabla r\) falling as \(k^{-3}\), gives \(\int k^2\,k^{-3}\,k\,k^{-6}dk\sim h^5\).

For hydrogen 1s, \(\psi(0)^2=Z^3/\pi=2.14806\) Å\(^{-3}\), \(L_1=-2.51936\) and \(L_2=-3.86316\). The coefficients are \(7.6200\times1.88973\times2.14806\times2.51936/\pi=24.80\) eV Å\(^{-2}\) and \(7.6200\times3\times2.24944\times2.14806\times3.86316/\pi^3=13.76\) eV Å\(^{-4}\). The grid errors below are measured from \(-13.605693\) eV, in a periodic box of half-width \(L=4.8\) Å (9.07 bohr). The box itself lowers the energy. By symmetry the orbital has zero slope at the walls, where it is about twice the free \(\psi\), and Green's identity with the free \(\psi\) gives \(\delta E_{\rm box}\simeq\tfrac12\oint(2\psi)\,\partial_n\psi=-6Le^{-2L}\) hartree with \(L\) in bohr, about \(-2\times10^{-5}\) eV. This shift is not subtracted below.

| \(h\) (Å) | bare (eV) | from (10) | regularised (eV) | from (10) |
|---|---|---|---|---|
| 0.300 | 1.294 | 2.232 | 0.2115 | 0.1115 |
| 0.150 | 0.4281 | 0.5581 | 8.63×10⁻³ | 6.97×10⁻³ |
| 0.075 | 0.1230 | 0.1395 | 4.51×10⁻⁴ | 4.35×10⁻⁴ |

Between the two finest grids the observed orders are 1.80 and 4.26, and at \(h=0.075\) Å the bare error is 273 times the regularised one; the box shift alters the last regularised error, and so this ratio, by about 4%, and in a box of half-width 6 Å the regularised order is 4.20. The bare errors fall short of (10) by 42%, 23% and 12% of the prediction, roughly halving with \(h\), as an \(h^3\) correction would. The regularised errors exceed (10) by 90%, 24% and 4%. From the first grid to the second the excess falls faster than an \(h^5\) correction alone would imply. The last figure does not measure the next order in \(h\), because the box shift is as large as this excess and of opposite sign; without it the excess would be roughly 8%. On the coarsest grid \(h\) exceeds the range \(1/(aZ)\) of the factor, a third of a bohr, so (10), a leading-order estimate for small \(h\), need not be accurate there. The gain from \(h^2\) to \(h^4\) holds for an s state, this node placement and a point-sampled bare potential; p components and nuclei on nodes are not covered by (10). The numerical check printed below tests (6) against high-precision differentiation of \(R^{-1}H(Rf)\) for two unequal charges, and tests the expansions, spectra and tails used here. The grid orders and leading coefficients are tested only within loose bounds, 35% for the coefficients on the finest grid.

## Computed values

```
hartree = 27.211386 eV, bohr = 0.529177 A; Z = 1, a = 3
u0 = -1.88973 1/A, u1 = 7.14213 1/A^2, u2 = -6.74833 1/A^3
U2(0) = -95.2399 eV = -3.5000 hartree; U2'(0) = 205.688 eV/A
r = 0.01 A: -Z/r =  -1439.965 eV, U2 =  -93.188 eV
r = 0.10 A: -Z/r =   -143.996 eV, U2 =  -75.600 eV
r = 0.50 A: -Z/r =    -28.799 eV, U2 =  -29.828 eV
r = 1.00 A: -Z/r =    -14.400 eV, U2 =  -14.536 eV
1s: c2 = -3.57106 1/A^2, c3 = 2.24944 1/A^3; a=2: c3 = 0.00000 1/A^3
2s: c2 = -4.01745 1/A^2, c3 = 1.96826 1/A^3; a=2: c3 = -0.28118 1/A^3
operator identity, largest deviation = 3.4e-24 eV
detuned zeta = 0.5: r*U2 at r->0 = -7.1998 eV A
pair d = 1 A: u_B(d) = -0.009764 1/A, U2_B(d) = -14.5361 eV
W inner = -109.6354 eV, outer = -109.9166 eV, jump = 0.2812 eV
weight S^2: <f|Hg>/<f|g> = -10.580703 eV, <Hf|g>/<f|g> = -10.580703 eV
weight S^0: <f|Hg>/<f|g> = -9.763686 eV, <Hf|g>/<f|g> = -12.199380 eV
zeta=1 1s: E = -13.605693 eV (exact -13.605693), c1 = 0.00000 1/A
zeta=1 2s: E = -3.401423 eV (exact -3.401423), c1 = 0.00000 1/A
zeta=1 3s: E = -1.511744 eV (exact -1.511744), c1 = 0.00000 1/A
zeta=1 2p: E = -3.401423 eV (exact -3.401423), c1 = 0.94486 1/A
zeta=1 3p: E = -1.511744 eV (exact -1.511744), c1 = 0.94486 1/A
zeta=0.5 1s: E = -13.605693 eV (exact -13.605693), c1 = -0.94486 1/A
zeta=0.5 2s: E = -3.401423 eV (exact -3.401423), c1 = -0.94486 1/A
zeta=0.5 3s: E = -1.511744 eV (exact -1.511744), c1 = -0.94486 1/A
tail exponents: psi 3.9999, phi 6.0014
k = 50 1/A: psi^/psi(0) = 7.5774e-06 A^3, phi^/phi(0) = 4.7018e-08 A^3, ratio = 161.2
L_1 = -2.51936, L_2 = -3.86316, psi(0)^2 = 2.14806 1/A^3
predicted: dE_bare = 24.8049 eV/A^2 h^2, dE_reg = 13.7623 eV/A^4 h^4
h = 0.300 A: bare dE = 1.2939e+00 eV (pred 2.2324e+00), reg dE = 2.1145e-01 eV (pred 1.1147e-01)
h = 0.150 A: bare dE = 4.2807e-01 eV (pred 5.5811e-01), reg dE = 8.6305e-03 eV (pred 6.9671e-03)
h = 0.075 A: bare dE = 1.2301e-01 eV (pred 1.3953e-01), reg dE = 4.5129e-04 eV (pred 4.3545e-04)
observed orders: bare 1.80, regularised 4.26; error ratio at finest h = 273
```
